# Orbit-orbit interaction in p, d and f shells and the Trees parameter: a numerical check

```python
"""Orbit-orbit interaction in a shell l^N, reduced to Casimir operators.

Result under test (Hartree atomic units, alpha = fine-structure constant):
  H_oo = -(alpha^2/2) sum_{i<j} [p_i.p_j/r + r.(r.p_i)p_j/r^3]
       = a L(L+1) + b C_SO + g G2 + c N      inside l^N, l = 1, 2, 3,
with a < 0.  C_SO = sum_{k odd} (2k+1) U^k.U^k is the SO(2l+1) Casimir operator,
G2 = (3 U^1.U^1 + 11 U^5.U^5)/4 (f shell only), U^k = sum of unit tensors.
N_k = double integral of P(r)^2 P(r')^2 r_<^(k-1)/r_>^(k+2), P = r R(r).
t_k = reduced matrix element of the magnetic multipole (r grad C^k).l .
The Trees parameter is the coefficient of L(L+1) when all Slater integrals
and the other Casimir coefficients are free.  For l = 1, C_SO = L(L+1)/2 is not
independent of L(L+1) and is left out.
"""
import itertools
import math
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy import constants
from sympy.physics.wigner import wigner_3j, wigner_6j, clebsch_gordan
from pyscf import gto, scf, ao2mo

ALPHA = constants.fine_structure
CM = constants.physical_constants["hartree-inverse meter relationship"][0] / 100


def unit_nodes(n):
    """Gauss-Legendre on (0,1) after the map x -> x^2 (dense near zero)."""
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    return x**2, 2 * x * w


def radial_integral(P, k, rmax):
    x, wx = unit_nodes(160)
    u, wu = unit_nodes(100)
    r = rmax * x
    inner = (P(r[:, None] * u[None, :])**2) @ (wu * u**(k - 1))
    return 2 * rmax * np.sum(wx * P(r)**2 / r**2 * inner)


def radial_norm(P, rmax):
    x, w = unit_nodes(160)
    return rmax * np.sum(w * P(rmax * x)**2)


def t_squared(l, k):
    """Exact square of the reduced matrix element t_k."""
    c2 = (2*l + 1)**2 * wigner_3j(l, k - 1, l, 0, 0, 0)**2
    return sp.nsimplify(k * (2*k - 1) * (2*k + 1) * c2 * l*(l + 1)*(2*l + 1)
                        * wigner_6j(k - 1, 1, k, l, l, l)**2)


def casimir_coefficients(l, nk):
    """(a, b, g, c) in units of alpha^2 from the radial integrals nk[k]."""
    h = {k: nk[k] * float(t_squared(l, k)) / (k*(k + 1)) for k in nk}
    u1 = l*(l + 1)*(2*l + 1)
    c = sum(h.values()) / (2*(2*l + 1))
    if l == 1:
        return -h[1]/(2*u1), 0.0, 0.0, c
    if l == 2:
        return -(h[1] - 3*h[3]/7)/(2*u1), -h[3]/14, 0.0, c
    return (-(h[1] - 3*h[5]/11)/(2*u1), -h[3]/14, 2*h[3]/7 - 2*h[5]/11, c)


def so_casimir(l, w):
    return sum(wi*(wi + 2*l + 1 - 2*(i + 1)) for i, wi in enumerate(w)) / 2


def g2_casimir(u1, u2):
    return (u1*u1 + u1*u2 + u2*u2 + 5*u1 + 4*u2) / 12


def orbital_functions(l, node):
    """Polynomial parts of orbitals r^l Y_lm (1-node r^2) exp(-r^2), gradients."""
    x, y, z = sp.symbols("x y z", real=True)
    r2 = x*x + y*y + z*z
    table = {}
    for m in range(-l, l + 1):
        q = 0
        for k in range(max(0, -m), (l - m)//2 + 1):
            q += ((-(x + sp.I*y)/2)**(k + m) * ((x - sp.I*y)/2)**k
                  * z**(l - m - 2*k)
                  / (math.factorial(k + m) * math.factorial(k)
                     * math.factorial(l - m - 2*k)))
        q *= math.sqrt((2*l + 1)/(4*math.pi)
                       * math.factorial(l + m) * math.factorial(l - m))
        q *= (1 - node*r2)
        parts = [q] + [sp.diff(q, v) - 2*v*q for v in (x, y, z)]
        table[m] = [sp.lambdify((x, y, z), p, "numpy") for p in parts]
    return table


def direct_pair_energies(l, node, norm):
    """Six-dimensional integration of H_oo for every term L of l^2 (M = L).

    Returns energies (units alpha^2) of the full operator and of the form with
    symmetrized currents and kernel 1/r.  Quadrature is exact for polynomials.
    """
    table = orbital_functions(l, node)
    degree = 2*(2*(l + (2 if node else 0)) + 1)
    hx, hw = np.polynomial.hermite.hermgauss(degree//2 + 1)
    tx, tw = np.polynomial.laguerre.laggauss(degree//4 + 2)
    cx, cw = np.polynomial.legendre.leggauss(degree//2 + 2)
    nphi = degree + 4
    phi = 2*np.pi*np.arange(nphi)/nphi
    t, ct, ph, sy, sz = [g.ravel() for g in
                         np.meshgrid(tx, cx, phi, hx/2, hx/2, indexing="ij")]
    weight = np.einsum("a,b,c,d,e->abcde", tw/2, cw,
                       np.full(nphi, 2*np.pi/nphi), hw/2, hw/2).ravel()
    st = np.sqrt(1 - ct**2)
    unit = np.array([st*np.cos(ph), st*np.sin(ph), ct])
    half = np.sqrt(t)*unit/2
    full = np.zeros(2*l + 1)
    simple = np.zeros(2*l + 1)
    cgs = {(L, m): float(clebsch_gordan(l, l, L, m, L - m, L))
           for L in range(2*l + 1) for m in range(L - l, l + 1)}
    for node_x, node_w in zip(hx/2, hw/2):
        centre = np.array([np.full_like(sy, node_x), sy, sz])
        one, two = centre + half, centre - half
        f1 = {m: np.array([f(*one) + 0*sy for f in table[m]]) for m in table}
        f2 = {m: np.array([f(*two) + 0*sy for f in table[m]]) for m in table}
        for L in range(2*l + 1):
            psi, grad1, grad2, mixed = 0, 0, 0, 0
            for m in range(L - l, l + 1):
                c, p, q = cgs[L, m], f1[m], f2[L - m]
                psi = psi + c*p[0]*q[0]
                grad1 = grad1 + c*p[1:]*q[0]
                grad2 = grad2 + c*p[0]*q[1:]
                mixed = mixed + c*np.sum(p[1:]*q[1:], axis=0)
            dot = np.sum(grad1.conj()*grad2, axis=0)
            along = (np.sum(grad1.conj()*unit, axis=0)
                     * np.sum(grad2*unit, axis=0))
            w = weight*node_w
            full[L] += -0.5*np.sum(w*(dot + along).real)
            simple[L] += -0.5*np.sum(w*(dot - psi.conj()*mixed).real)
    return full/norm**2, simple/norm**2


def trees_from_d2(G, D, P, F):
    return (15*(G - D) - 7*(P - F))/280


# ---------- direct integration against the Casimir formula, p^2, d^2, f^2 ----
labels = {
    1: {0: (0, 0), 1: (0, 0), 2: (0, 0)},
    2: {L: (so_casimir(2, w), 0) for L, w in
        {0: (0, 0), 1: (1, 1), 2: (2, 0), 3: (1, 1), 4: (2, 0)}.items()},
    3: {L: (so_casimir(3, w), g2_casimir(*u)) for L, (w, u) in
        {0: ((0, 0, 0), (0, 0)), 1: ((1, 1, 0), (1, 1)),
         2: ((2, 0, 0), (2, 0)), 3: ((1, 1, 0), (1, 0)),
         4: ((2, 0, 0), (2, 0)), 5: ((1, 1, 0), (1, 1)),
         6: ((2, 0, 0), (2, 0))}.items()}}
pair_energy, coefficients = {}, {}
print("TEST SHELLS, R ~ r^l (1 - s r^2) exp(-r^2), r in bohr")
for l, node in ((1, 0.7), (2, 0.0), (3, 0.0)):
    def raw(r, l=l, node=node):
        return r**(l + 1)*(1 - node*r*r)*np.exp(-r*r)
    norm = radial_norm(raw, 7.0)

    def P(r, raw=raw, norm=norm):
        return raw(r)/math.sqrt(norm)
    nk = {k: radial_integral(P, k, 7.0) for k in range(1, 2*l, 2)}
    full, simple = direct_pair_energies(l, node, norm)
    a, b, g, c = casimir_coefficients(l, nk)
    formula = np.array([a*L*(L + 1) + b*labels[l][L][0] + g*labels[l][L][1]
                        + 2*c for L in range(2*l + 1)])
    scale = np.max(np.abs(full))
    error = np.max(np.abs(full - formula))/scale
    assert error < 1e-8, (l, full, formula)
    assert np.max(np.abs(full - simple))/scale < 1e-8, (l, full, simple)
    assert a < 0
    assert all(nk[k + 2] < nk[k] for k in nk if k + 2 in nk)
    pair_energy[l], coefficients[l] = full, (a, b, g, c)
    print(f"l={l}, s={node}: a = {a:.6f} alpha^2 hartree;"
          f" max relative error {error:.0e}")
    print("  t_k^2:", ", ".join(f"k={k}: {t_squared(l, k)}" for k in nk))
    print("  direct E_oo(L=0..2l)/alpha^2 [hartree]:",
          " ".join(f"{e:.5f}" for e in full))

d_fraction = 3*t_squared(2, 3)/(7*12*2*30)
f_fraction = 3*t_squared(3, 5)/(11*30*2*84)
assert d_fraction == sp.Rational(3, 98) and f_fraction == sp.Rational(5, 484)
print("Factor of N_3 in a (d shell):", d_fraction,
      "; factor of N_5 (f shell):", f_fraction)
e = pair_energy[2]
assert abs(trees_from_d2(e[4], e[2], e[1], e[3]) - coefficients[2][0]) < 1e-9

# ---------- d^3: matrix built from the direct d^2 energies -------------------
V = np.zeros((5, 5, 5, 5))
for L in range(5):
    for M in range(-L, L + 1):
        vec = np.zeros((5, 5))
        for m in range(max(-2, M - 2), min(2, M + 2) + 1):
            vec[m + 2, M - m + 2] = float(clebsch_gordan(2, 2, L, m, M - m, M))
        V += e[L]*np.einsum("ab,cd->abcd", vec, vec)
triples = list(itertools.combinations(range(10), 3))
A = np.zeros((10, 10, 10, len(triples)))
for n, triple in enumerate(triples):
    for perm in itertools.permutations(range(3)):
        sign = round(np.linalg.det(np.eye(3)[list(perm)]))
        A[triple[perm[0]], triple[perm[1]], triple[perm[2]], n] = sign/6**0.5
VA = np.einsum("abcd,csdtjn->asbtjn", V, A.reshape(5, 2, 5, 2, 10, -1))
H3 = 3*A.reshape(1000, -1).T @ VA.reshape(1000, -1)
a, b, g, c = coefficients[2]
predicted = []
for mult, L, w in ((4, 1, (1, 1)), (4, 3, (1, 1)), (2, 2, (1, 0)),
                   (2, 1, (2, 1)), (2, 2, (2, 1)), (2, 3, (2, 1)),
                   (2, 4, (2, 1)), (2, 5, (2, 1))):
    predicted += [a*L*(L + 1) + b*so_casimir(2, w) + 3*c]*(mult*(2*L + 1))
d3_error = np.max(np.abs(np.linalg.eigvalsh(H3) - np.sort(predicted)))
assert len(predicted) == len(triples) and d3_error < 1e-8
print(f"d^3: {len(triples)} states, max error {d3_error:.0e} alpha^2 hartree")

# ---------- Ti2+ 3d^2: frozen Ti4+ core, average 3d orbital ------------------
mol = gto.M(atom="Ti 0 0 0", charge=4, spin=0, basis="def2-qzvpp", verbose=0)
eri = mol.intor("int2e", aosym="s8")
mf = scf.RHF(mol)
mf._eri = eri
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
ncore = mol.nelectron//2
gap = (mf.mo_energy[ncore - 1] + mf.mo_energy[ncore])/2
fock, overlap = mf.get_fock(), mf.get_ovlp()
point = 0.01*np.array([0.3, 0.5, 0.7])
mirrors = np.array([point] + [point*(1 - 2*np.eye(3)[i]) for i in range(3)])
values = mol.eval_gto("GTOval_sph", mirrors)
ao_sign = np.rint(values[1:]/values[0]).astype(int).T
columns, signs = [], []
for s in np.unique(ao_sign, axis=0):
    idx = np.where((ao_sign == s).all(axis=1))[0]
    en, vec = eigh(fock[np.ix_(idx, idx)], overlap[np.ix_(idx, idx)])
    for j in np.where(en > gap)[0]:
        col = np.zeros(mol.nao)
        col[idx] = vec[:, j]
        columns.append(col)
        signs.append(s)
virt, signs = np.array(columns).T, np.array(signs)
nvirt = virt.shape[1]
assert nvirt == mol.nao - ncore
h_core = virt.T @ fock @ virt
potential, previous = np.zeros_like(h_core), 0.0
for cycle in range(80):
    f_av = h_core + potential
    U, eps = np.zeros_like(h_core), np.zeros(nvirt)
    for s in np.unique(signs, axis=0):
        idx = np.where((signs == s).all(axis=1))[0]
        eps[idx], U[np.ix_(idx, idx)] = np.linalg.eigh(f_av[np.ix_(idx, idx)])
    d_shell = np.argsort(eps)[:5]
    if abs(eps[d_shell].mean() - previous) < 1e-11:
        break
    previous = eps[d_shell].mean()
    cd = virt @ U[:, d_shell]
    vj, vk = mf.get_jk(mol, 2*cd @ cd.T)
    potential = virt.T @ (vj - vk/2) @ virt/9
assert cycle < 79 and np.ptp(eps[d_shell]) < 1e-6
orbitals = virt @ U
h_mo = U.T @ h_core @ U
xy = [j for j in d_shell if tuple(signs[j]) == (-1, -1, 1)]
assert len(xy) == 1


def P3d(r):
    r = np.asarray(r)
    flat = r.ravel()/math.sqrt(2)
    coords = np.column_stack([flat, flat, 0*flat])
    val = mol.eval_gto("GTOval_sph", coords) @ orbitals[:, xy[0]]
    return r*val.reshape(r.shape)/(0.25*math.sqrt(15/math.pi))


RMAX = 20.0
norm3d = radial_norm(P3d, RMAX)
assert abs(norm3d - 1) < 1e-5
nk = {k: radial_integral(P3d, k, RMAX) for k in (1, 3)}
a, b, g, c = [v*ALPHA**2*CM for v in casimir_coefficients(2, nk)]
print("TI2+ 3d^2, def2-QZVPP, frozen Ti4+ core")
print(f"basis functions {mol.nao}, valence orbitals {nvirt}")
print(f"fine-structure constant {ALPHA:.9f}; 1 hartree = {CM:.3f} cm^-1")
print(f"average 3d orbital energy {eps[d_shell].mean():.5f} hartree")
print(f"N_1 = {nk[1]:.5f} bohr^-3, N_3 = {nk[3]:.5f} bohr^-3")
print(f"orbit-orbit coefficient of L(L+1): a = {a:.4f} cm^-1"
      f" = {a/CM:.4e} hartree")
print(f"coefficient of C_SO(5): b = {b:.4f} cm^-1; per electron c = {c:.4f} cm^-1")
for name, L in (("3F", 3), ("1D", 2), ("3P", 1), ("1G", 4), ("1S", 0)):
    shift = a*L*(L + 1) + b*labels[2][L][0] + 2*c
    print(f"  orbit-orbit shift of {name}: {shift:.3f} cm^-1")

# ---------- two-electron configuration interaction for the four terms --------
eri_mo = ao2mo.full(eri, orbitals)


def packed(p, q):
    hi, lo = np.maximum(p, q), np.minimum(p, q)
    return hi*(hi + 1)//2 + lo


def lowest_levels(allowed, spin_sign):
    """Levels of the xy symmetry class; spin_sign +1 singlet, -1 triplet."""
    pairs = np.array([(i, j) for i, j in itertools.combinations(allowed, 2)
                      if tuple(signs[i]*signs[j]) == (-1, -1, 1)])
    i, j = pairs[:, 0][:, None], pairs[:, 1][:, None]
    k, m = pairs[:, 0][None, :], pairs[:, 1][None, :]
    H = (h_mo[i, k]*(j == m) + h_mo[j, m]*(i == k)
         + eri_mo[packed(i, k), packed(j, m)])
    H = H + spin_sign*(h_mo[i, m]*(j == k) + h_mo[j, k]*(i == m)
                       + eri_mo[packed(i, m), packed(j, k)])
    return np.linalg.eigvalsh(H)[:3], len(pairs)


trees = {}
for name, allowed in (("single configuration", sorted(d_shell)),
                      ("valence full CI", range(nvirt))):
    singlet, ns = lowest_levels(allowed, 1)
    triplet, nt = lowest_levels(allowed, -1)
    # 1G and 3F appear twice in this symmetry class, 1D and 3P once
    assert abs(singlet[2] - singlet[1]) < 1e-6 < singlet[1] - singlet[0]
    assert abs(triplet[1] - triplet[0]) < 1e-6 < triplet[2] - triplet[1]
    D, G, F, P = singlet[0], singlet[1], triplet[0], triplet[2]
    trees[name] = trees_from_d2(G, D, P, F)*CM
    print(f"{name} ({ns} singlet, {nt} triplet pair states):")
    print(f"  above 3F: 1D {(D-F)*CM:.1f}, 3P {(P-F)*CM:.1f},"
          f" 1G {(G-F)*CM:.1f} cm^-1")
    print(f"  Trees parameter {trees[name] + 0.0:.3f} cm^-1")
correlation = trees["valence full CI"]
assert abs(trees["single configuration"]) < 0.01
assert a < 0 < correlation
assert abs(a) < correlation/3
print(f"ratio orbit-orbit / valence full CI value: {a/correlation:.4f}")
print(f"sum of both contributions: {a + correlation:.3f} cm^-1")
print("success")
```

It prints:

```
TEST SHELLS, R ~ r^l (1 - s r^2) exp(-r^2), r in bohr
l=1, s=0.7: a = -0.212079 alpha^2 hartree; max relative error 1e-15
  t_k^2: k=1: 6
  direct E_oo(L=0..2l)/alpha^2 [hartree]: 0.84831 0.42416 -0.42416
l=2, s=0.0: a = -0.095375 alpha^2 hartree; max relative error 5e-15
  t_k^2: k=1: 30, k=3: 360/7
  direct E_oo(L=0..2l)/alpha^2 [hartree]: 1.46689 1.03435 0.49165 0.08060 -0.84360
l=3, s=0.0: a = -0.066799 alpha^2 hartree; max relative error 4e-15
  t_k^2: k=1: 84, k=3: 168, k=5: 2100/11
  direct E_oo(L=0..2l)/alpha^2 [hartree]: 2.11974 1.65093 1.11629 0.69718 0.18110 -0.21945 -1.28848
Factor of N_3 in a (d shell): 3/98 ; factor of N_5 (f shell): 5/484
d^3: 120 states, max error 1e-14 alpha^2 hartree
TI2+ 3d^2, def2-QZVPP, frozen Ti4+ core
basis functions 93, valence orbitals 84
fine-structure constant 0.007297353; 1 hartree = 219474.631 cm^-1
average 3d orbital energy -0.90730 hartree
N_1 = 0.40367 bohr^-3, N_3 = 0.21859 bohr^-3
orbit-orbit coefficient of L(L+1): a = -1.1012 cm^-1 = -5.0176e-06 hartree
coefficient of C_SO(5): b = -0.7821 cm^-1; per electron c = 8.1716 cm^-1
  orbit-orbit shift of 3F: 0.782 cm^-1
  orbit-orbit shift of 1D: 5.825 cm^-1
  orbit-orbit shift of 3P: 11.795 cm^-1
  orbit-orbit shift of 1G: -9.592 cm^-1
  orbit-orbit shift of 1S: 16.343 cm^-1
single configuration (3 singlet, 3 triplet pair states):
  above 3F: 1D 10331.9, 3P 12527.2, 1G 16177.9 cm^-1
  Trees parameter -0.000 cm^-1
valence full CI (427 singlet, 427 triplet pair states):
  above 3F: 1D 8247.3, 3P 11013.8, 1G 14537.3 cm^-1
  Trees parameter 61.620 cm^-1
ratio orbit-orbit / valence full CI value: -0.0179
sum of both contributions: 60.519 cm^-1
success
```
